# Image-force barrier lowering at a gate on SiO2 at 10 MV/cm: test program

```python
"""Image-force lowering of the barrier for electrons entering SiO2.

Result under test (Gaussian units): lowering = e*sqrt(e*F/eps), with the
barrier top at x_m = sqrt(e/(4*eps*F)).
e: elementary charge; F: field inside the oxide; eps: relative permittivity
of the oxide; x: distance from the gate.
Numerical work uses eV, nm and fs, so a field of 10 MV/cm is 1 eV/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar

EV = const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # e^2, eV nm
HBAR = const.hbar / EV * 1e15                              # eV fs
MASS_E = const.m_e / EV * 1e12                             # eV fs^2/nm^2
KB = const.k / EV                                         # eV/K

# Inputs: rough typical values for an aluminium gate on thermal SiO2
field_mv_cm = 10.0
field = field_mv_cm * 1e8 * 1e-9                           # eV/nm
eps_static, eps_optical, eps_si = 3.9, 2.15, 11.7
thickness = 5.0                                            # nm
barrier = 3.2                                              # eV
mass_ratio = 0.5
temperature = 350.0                                        # K
phonon_energy = 0.15                                       # eV, longitudinal
bond_length = 0.16                                         # nm
breakdown_field = 12.0                                     # MV/cm
plane_shift = 0.05                                         # nm, trial value
mass = mass_ratio * MASS_E
kt = KB * temperature


def poisson_image(eps_left, eps_ox, eps_right, width=3.0):
    """Energy and force of a unit charge at distance 1 from the left wall.

    Solves Poisson's equation by finite volumes for each wave number k along
    the interface and subtracts the solution for a uniform oxide.
    """
    h = 0.01
    n_faces = int(round((width + 2) / h))
    faces = -1 + h * (np.arange(n_faces) + 0.5)
    layered = np.where(faces < 0, eps_left,
                       np.where(faces < width, eps_ox, eps_right))
    uniform = np.full(n_faces, eps_ox)
    source = int(round(2 / h))

    def solve(eps_face, k):
        bands = np.zeros((2, n_faces + 1))
        local = eps_face * (1 / h + k * k * h / 2)
        bands[0, :-1] += local
        bands[0, 1:] += local
        bands[0, 0] += eps_face[0] * k
        bands[0, -1] += eps_face[-1] * k
        bands[1, :-1] = -eps_face / h
        rhs = np.zeros(n_faces + 1)
        rhs[source] = 4 * np.pi
        return solveh_banded(bands, rhs, lower=True)

    nodes, weights = np.polynomial.legendre.leggauss(40)
    induced = np.zeros(n_faces + 1)
    for k, w in zip(6 * (nodes + 1), 6 * weights):
        induced += w * k / (2 * np.pi) * (solve(layered, k) - solve(uniform, k))
    force = -(induced[source + 1] - induced[source - 1]) / (2 * h)
    return induced[source] / 2, force


def image_factor(eps):
    return (eps_si - eps) / (eps_si + eps)


METAL = 1e7     # very large permittivity stands for a perfect conductor
for eps in (eps_static, eps_optical):
    for emitter, factor in ((METAL, 1.0), (eps_si, image_factor(eps))):
        energy, force = poisson_image(emitter, eps, eps)
        expected = -factor / (4 * eps)
        assert abs(energy / expected - 1) < 2e-3
        assert abs(force / expected - 1) < 2e-3


def two_plate_energy(x, width, eps):
    """Image energy, in units of e^2/length, between two conductors."""
    n = np.arange(1, 20001) * width
    return -(1 / (2 * x) + np.sum(n / (n**2 - x**2) - 1 / n)) / (2 * eps)


energy, _ = poisson_image(METAL, eps_optical, METAL)
assert abs(energy / two_plate_energy(1.0, 3.0, eps_optical) - 1) < 2e-3


def find_top(eps, factor=1.0, shift=0.0):
    """Numerical search for the barrier top: position and lowering."""
    a = factor * COULOMB / (4 * eps)
    low = max(1e-3, 1e-3 - shift)
    found = minimize_scalar(lambda x: field * x + a / (x + shift),
                            bounds=(low, 5), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, found.fun


# Closed formula in true cgs units against the numerical search
e_esu = const.e * const.c * 10
field_cgs = field_mv_cm * 1e6 / (const.c * 1e-6)           # statvolt/cm
lowering, position = {}, {}
for eps in (eps_static, eps_optical):
    lowering[eps] = e_esu * np.sqrt(e_esu * field_cgs / eps) * 1e-7 / EV
    position[eps] = np.sqrt(e_esu / (4 * eps * field_cgs)) * 1e7
    x_num, drop_num = find_top(eps)
    assert abs(drop_num / lowering[eps] - 1) < 1e-6
    assert abs(x_num / position[eps] - 1) < 1e-4
    for shift in (plane_shift, -plane_shift):
        assert abs(find_top(eps, shift=shift)[1]
                   - (lowering[eps] - field * shift)) < 1e-6
    drop_si = find_top(eps, image_factor(eps))[1]
    assert abs(drop_si / (lowering[eps] * np.sqrt(image_factor(eps))) - 1) < 1e-6
assert round(lowering[eps_static], 1) == 0.6
assert round(lowering[eps_optical], 1) == 0.8

# Transit time from the gate to the top, for a given energy above the top
a_opt = COULOMB / (4 * eps_optical)
x_top = position[eps_optical]


def transit_time(excess, start=0.0):
    def slowness(x):
        if x <= 0:
            return 0.0
        kinetic = excess - lowering[eps_optical] + field * x + a_opt / x
        return np.sqrt(mass / (2 * kinetic))
    return quad(slowness, start, x_top, epsabs=1e-11, limit=300)[0]


start = 0.2 * x_top
path = solve_ivp(lambda t, y: [y[1], (field - a_opt / y[0]**2) / mass],
                 (0, transit_time(kt, start)), [x_top, -np.sqrt(2 * kt / mass)],
                 rtol=1e-10, atol=1e-12)
assert abs(path.y[0, -1] / start - 1) < 1e-4

# Lattice response to a sudden displacement D = 1, from its equation of motion
omega_l = phonon_energy / HBAR
omega_t2 = omega_l**2 * eps_optical / eps_static


def lattice_motion(t, y):
    electric = (1 - y[0]) / eps_optical
    return [y[1], omega_t2 * ((eps_static - eps_optical) * electric - y[0])]


times = np.linspace(0, 40, 81)
motion = solve_ivp(lattice_motion, (0, 40), [0, 0], t_eval=times,
                   rtol=1e-10, atol=1e-12)
lag = 1 / eps_optical - 1 / eps_static
response = 1 / eps_optical - lag * (1 - np.cos(omega_l * times))
assert np.max(np.abs((1 - motion.y[0]) / eps_optical - response)) < 1e-6

time_kt, time_slow = transit_time(kt), transit_time(0.01 * kt)
part_kt = 1 - np.cos(omega_l * time_kt)
part_slow = 1 - np.cos(omega_l * time_slow)
assert part_kt < 0.2 and part_slow > part_kt
eps_arrival = 1 / (1 / eps_optical - lag * part_kt)


def tunnel_exponent(height, a):
    """WKB exponent at the Fermi level for height - F*x - a/x."""
    root = np.sqrt(height**2 - 4 * a * field)
    x1, x2 = (height - root) / (2 * field), (height + root) / (2 * field)
    assert x2 < thickness

    def integrand(theta):
        x = x1 + (x2 - x1) * np.sin(theta)**2
        above = height - field * x - (a / x if a else 0.0)
        return (np.sqrt(2 * mass * max(above, 0.0))
                * (x2 - x1) * np.sin(2 * theta))
    return 2 / HBAR * quad(integrand, 0, np.pi / 2)[0]


triangle = tunnel_exponent(barrier, 0.0)


def triangle_formula(height):
    return 4 * np.sqrt(2 * mass) * height**1.5 / (3 * HBAR * field)


assert abs(triangle / triangle_formula(barrier) - 1) < 1e-7
exponent = {eps: tunnel_exponent(barrier, COULOMB / (4 * eps))
            for eps in (eps_static, eps_optical)}
naive = triangle_formula(barrier - lowering[eps_optical])
thermal = (barrier - lowering[eps_optical]) / kt
assert naive < exponent[eps_optical] < exponent[eps_static] < triangle < thermal

far_plate = COULOMB * (two_plate_energy(x_top, thickness, eps_optical)
                       + 1 / (4 * eps_optical * x_top))
gate_charge = eps_static * const.epsilon_0 * field * 1e9 * 100   # uC/cm^2
charge_cgs = eps_static * field_cgs / (4 * np.pi)                # esu/cm^2
assert abs(charge_cgs / (const.c * 10) * 1e6 / gate_charge - 1) < 1e-6

print(f"oxide field: {field_mv_cm:.1f} MV/cm")
print(f"field in cgs: {field_cgs:.1f} statvolt/cm")
print(f"elementary charge: {e_esu:.4e} esu")
print(f"e^2: {COULOMB:.4f} eV nm; e*F: {field:.3f} eV/nm")
for name, eps in (("static", eps_static), ("optical", eps_optical)):
    print(f"{name} permittivity: {eps:.2f}")
    print(f"  lowering: {lowering[eps]:.4f} eV")
    print(f"  lowering in cgs: {lowering[eps] * EV * 1e7:.4e} erg")
    print(f"  top position: {position[eps]:.4f} nm")
    print(f"  top position / Si-O bond: {position[eps] / bond_length:.2f}")
    print(f"  silicon image factor: {image_factor(eps):.4f}")
    print(f"  lowering, carrier-free silicon emitter: "
          f"{find_top(eps, image_factor(eps))[1]:.4f} eV")
    print(f"  tunnel exponent with image: {exponent[eps]:.3f}")
    print(f"  gain in WKB exponential from image: "
          f"{np.exp(triangle - exponent[eps]):.2f} times")
print(f"ratio optical/static lowering: "
      f"{lowering[eps_optical] / lowering[eps_static]:.4f}")
print(f"oxide thickness: {thickness:.1f} nm")
print(f"oxide voltage: {field * thickness:.2f} V")
print(f"gate charge: {gate_charge:.3f} uC/cm2")
print(f"rough barrier: {barrier:.2f} eV; mass ratio: {mass_ratio:.2f}")
print(f"temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"rough phonon energy: {phonon_energy:.3f} eV")
print(f"rough Si-O bond: {bond_length:.2f} nm")
print(f"transit time at kT above top: {time_kt:.3f} fs")
print(f"phonon period: {2 * np.pi / omega_l:.2f} fs")
print(f"lattice response at kT: {100 * part_kt:.2f} percent")
print(f"transit time at 0.01 kT above top: {time_slow:.3f} fs")
print(f"lattice response at 0.01 kT: {100 * part_slow:.2f} percent")
print(f"effective permittivity on arrival at kT: {eps_arrival:.3f}")
print(f"lowering with that permittivity: {find_top(eps_arrival)[1]:.4f} eV")
print(f"image-plane trial shift: {plane_shift:.3f} nm")
print(f"change of lowering by shift: {field * plane_shift:.3f} eV")
print(f"far-electrode energy change at top: {far_plate:.2e} eV")
print(f"tunnel exponent, triangle: {triangle:.3f}")
print(f"tunnel exponent, wrongly lowered triangle: {naive:.3f}")
print(f"overstatement of WKB exponential by that error: "
      f"{np.exp(exponent[eps_optical] - naive):.3g} times")
print(f"thermal exponent over lowered top: {thermal:.2f}")
print(f"rough breakdown field: {breakdown_field:.1f} MV/cm")
print(f"field / breakdown field: {field_mv_cm / breakdown_field:.2f}")
print("all good")
```

Printed output:

```
oxide field: 10.0 MV/cm
field in cgs: 33356.4 statvolt/cm
elementary charge: 4.8032e-10 esu
e^2: 1.4400 eV nm; e*F: 1.000 eV/nm
static permittivity: 3.90
  lowering: 0.6076 eV
  lowering in cgs: 9.7354e-13 erg
  top position: 0.3038 nm
  top position / Si-O bond: 1.90
  silicon image factor: 0.5000
  lowering, carrier-free silicon emitter: 0.4297 eV
  tunnel exponent with image: 26.061
  gain in WKB exponential from image: 4.90 times
optical permittivity: 2.15
  lowering: 0.8184 eV
  lowering in cgs: 1.3112e-12 erg
  top position: 0.4092 nm
  top position / Si-O bond: 2.56
  silicon image factor: 0.6895
  lowering, carrier-free silicon emitter: 0.6796 eV
  tunnel exponent with image: 24.967
  gain in WKB exponential from image: 14.62 times
ratio optical/static lowering: 1.3468
oxide thickness: 5.0 nm
oxide voltage: 5.00 V
gate charge: 3.453 uC/cm2
rough barrier: 3.20 eV; mass ratio: 0.50
temperature: 350 K; kT: 0.03016 eV
rough phonon energy: 0.150 eV
rough Si-O bond: 0.16 nm
transit time at kT above top: 1.230 fs
phonon period: 27.57 fs
lattice response at kT: 3.90 percent
transit time at 0.01 kT above top: 2.831 fs
lattice response at 0.01 kT: 20.10 percent
effective permittivity on arrival at kT: 2.188
lowering with that permittivity: 0.8112 eV
image-plane trial shift: 0.050 nm
change of lowering by shift: 0.050 eV
far-electrode energy change at top: -5.42e-04 eV
tunnel exponent, triangle: 27.649
tunnel exponent, wrongly lowered triangle: 17.753
overstatement of WKB exponential by that error: 1.36e+03 times
thermal exponent over lowered top: 78.96
rough breakdown field: 12.0 MV/cm
field / breakdown field: 0.83
all good
```
